# Thermal rectification at small temperature bias: verification in Python

```python
"""Thermal rectification at small bias.
Result under test: for a smooth passive heat current J(TL, TR), J(T, T) = 0,
with conductance G = dJ/dTL > 0, the ratio of the currents before and after
swapping the baths is R = 1 + c*D + c^2*D^2/2 + O(D^3), c = -J_LR/G.
D: bias (K) at fixed mean temperature; J_LR: mixed second derivative.
For layers in series c = 2*integral of beta*(1/2 - rho) d(rho), where
beta = dln(k)/dT and rho = resistance fraction counted from the left.
A layer is a pair (r, n): resistance r at T_REF (m^2 K/W), k ~ T^n.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

T_REF = 300.0


def flux(layers, t_left, t_right):
    """Nonlinear steady flux: march through the layers, adjust the flux."""
    guess = (t_left - t_right) / sum(r for r, n in layers)

    def miss(q):
        t = t_left / T_REF
        for r, n in layers:
            p = n + 1.0
            t = (t**p - p * q * r / T_REF)**(1.0 / p)
        return t * T_REF - t_right

    lo, hi = sorted((0.5 * guess, 1.6 * guess))
    return brentq(miss, lo, hi, xtol=abs(guess) * 1e-15, rtol=1e-15)


def ratio(layers, bias, mean=T_REF):
    hot, cold = mean + bias / 2, mean - bias / 2
    return flux(layers, hot, cold) / -flux(layers, cold, hot)


def coefficient(layers, temp=T_REF):
    """First-order coefficient c from the resistance-weighted moment."""
    res = np.array([r * (temp / T_REF)**(-n) for r, n in layers])
    w = res / res.sum()
    start = np.cumsum(w) - w
    beta = np.array([n for r, n in layers]) / temp
    return 2 * np.sum(beta * w * (0.5 - start - w / 2))


# --- General expansion for an arbitrary smooth current zero on the diagonal
l, r_, d = sp.symbols("l r d")
g = sp.symbols("g0:6", positive=True)
current = (l - r_) * (g[0] + g[1]*l + g[2]*r_ + g[3]*l**2
                      + g[4]*l*r_ + g[5]*r_**2)
origin = {l: 0, r_: 0}
c_sym = (-sp.diff(current, l, r_) / sp.diff(current, l)).subs(origin)
fwd = sp.cancel(current.subs({l: d/2, r_: -d/2}) / d)
rev = sp.cancel(-current.subs({l: -d/2, r_: d/2}) / d)
R_sym = fwd / rev
for order, expected in enumerate([1, c_sym, c_sym**2 / 2]):
    term = sp.diff(R_sym, d, order).subs(d, 0) / sp.factorial(order)
    assert sp.simplify(term - expected) == 0
second = (sp.diff(current, l, 2) + 2*sp.diff(current, l, r_)
          + sp.diff(current, r_, 2)).subs(origin)
assert sp.simplify(second) == 0

# --- Worked example: silicon (left) on silica (right)
L_si, L_ox = 100e-6, 1e-6
k_si, k_ox = 148.0, 1.4
n_si, n_ox = -1.3, 0.3
r_si, r_ox = L_si / k_si, L_ox / k_ox
device = [(r_si, n_si), (r_ox, n_ox)]
w_si = r_si / (r_si + r_ox)
G = 1 / (r_si + r_ox)
c = w_si * (1 - w_si) * (n_si - n_ox) / T_REF
print(f"Si: {L_si*1e6:.0f} um, k = {k_si:.0f} W/(m K), exponent {n_si}")
print(f"SiO2: {L_ox*1e6:.0f} um, k = {k_ox} W/(m K), exponent {n_ox}")
print(f"mean temperature = {T_REF:.0f} K")
print(f"Si resistance = {r_si:.4e} m^2 K/W")
print(f"SiO2 resistance = {r_ox:.4e} m^2 K/W")
print(f"Si resistance fraction w = {w_si:.4f}")
print(f"beta Si = {n_si/T_REF:.4e} 1/K, SiO2 = {n_ox/T_REF:.4e} 1/K")
print(f"conductance G = {G:.4e} W/(m^2 K)")
print(f"coefficient c = {c:.4e} 1/K")
print("bias K | forward, reverse W/cm^2 | R | R-1 | c*bias")
for bias in (5.0, 10.0, 20.0, 40.0, 80.0):
    hot, cold = T_REF + bias / 2, T_REF - bias / 2
    jf, jr = flux(device, hot, cold), -flux(device, cold, hot)
    R = jf / jr
    assert abs(np.log(R) / (c * bias) - 1) < 2 * (bias / T_REF)**2
    print(f"{bias:.0f} | {jf/1e4:.2f}, {jr/1e4:.2f} | {R:.5f}"
          f" | {R-1:.5f} | {c*bias:.5f}")

# The heat equation itself, integrated through both layers at 40 K bias
q40 = flux(device, 320.0, 280.0)
t_face = 320.0
for length, k0, n in ((L_si, k_si, n_si), (L_ox, k_ox, n_ox)):
    sol = solve_ivp(lambda s, t: -q40 * length / (k0 * (t / T_REF)**n),
                    (0, 1), [t_face], rtol=1e-10, atol=1e-10)
    t_face = sol.y[0, -1]
    if k0 == k_si:
        print(f"junction temperature, 320/280 K = {t_face:.2f} K")
assert abs(t_face - 280.0) < 1e-6

bias10 = brentq(lambda b: 1 / ratio(device, b) - 1.1, 20, 120)
print(f"bias for reverse/forward = 1.1: {bias10:.1f} K")
print(f"linear-law estimate of that bias: {np.log(1.1)/abs(c):.1f} K")

# Cold bath held at 300 K: same linear coefficient
slope_cold = ratio(device, 1.0, T_REF + 0.5) - 1
assert abs(slope_cold / c - 1) < 0.01
print(f"(R-1)/bias, baths 300 and 301 K = {slope_cold:.4e} 1/K")

# Factorized conductivity a(x)b(T): no rectification at any bias
R_factor = ratio([(r_si, n_si), (3 * r_ox, n_si)], 80.0)
assert abs(R_factor - 1) < 1e-11

# Heating then cooling one face of a uniform slab is not a bath swap
slab = [(r_si, n_si)]
false_R = flux(slab, 310.0, 300.0) / -flux(slab, 290.0, 300.0)
assert abs(ratio(slab, 10.0) - 1) < 1e-11
assert abs((false_R - 1) / (n_si / T_REF * 10.0) - 1) < 0.05
print(f"uniform Si, one face +/-10 K: false ratio = {false_R:.5f}")
print(f"uniform Si, 1 + beta*10 K = {1 + n_si/T_REF*10:.5f}")

# --- Three layers tuned to c = 0 at 300 K: next orders
tuned = [(0.2, -0.9), (0.3, 1.6), (0.5, 0.0)]
assert abs(coefficient(tuned)) < 1e-15
dep6, dep12 = ratio(tuned, 6.0) - 1, ratio(tuned, 12.0) - 1
assert abs(dep12 / dep6 - 8) < 0.3
cold_half = ratio(tuned, 0.5, T_REF + 0.25) - 1
cold_one = ratio(tuned, 1.0, T_REF + 0.5) - 1
assert abs(cold_one / cold_half - 4) < 0.1
print("tuned layers: fractions 0.2, 0.3, 0.5; exponents -0.9, 1.6, 0")
print(f"tuned, fixed mean: R-1 at 6 K = {dep6:.3e}, 12 K = {dep12:.3e}")
print(f"tuned, fixed mean: growth on doubling = {dep12/dep6:.3f}")
print(f"tuned, fixed cold: growth on doubling = {cold_one/cold_half:.3f}")

# --- Two-level junction from its master equation
E = 0.025 * const.e
rate_L, rate_R = 1.0, 4.0


def level_current(t_left, t_right):
    nL, nR = (1 / np.expm1(E / (const.k * t)) for t in (t_left, t_right))
    up = rate_L * nL + rate_R * nR
    down = rate_L * (1 + nL) + rate_R * (1 + nR)
    p = np.linalg.solve([[up, -down], [1.0, 1.0]], [0.0, 1.0])
    return rate_L * (nL * p[0] - (1 + nL) * p[1])


R_level = level_current(300.5, 299.5) / -level_current(299.5, 300.5)
x = E / (const.k * T_REF)
c_level = (rate_R - rate_L) / (rate_R + rate_L) * x / (T_REF * np.sinh(x))
assert abs(np.log(R_level) / c_level - 1) < 1e-4
print(f"two-level: E = {E/const.e*1e3:.0f} meV, rates {rate_L:.0f}:"
      f"{rate_R:.0f}, x = {x:.4f}")
print(f"two-level: c = {c_level:.4e} 1/K, R-1 at 1 K = {R_level-1:.4e}")

# --- Conductivity step (1 below, 3 above) at the mean temperature
# Left layer: unit constant conductivity; both layers have unit thickness.


def step_ratio(bias, width):
    def potential(t):
        if width == 0:
            return 2 * t + abs(t)
        y = t / width
        return 2 * t + width * (np.logaddexp(y, -y) - np.log(2))

    def step_flux(tl, tr):
        mid = brentq(lambda t: tl - t - potential(t) + potential(tr),
                     min(tl, tr), max(tl, tr), xtol=1e-16, rtol=1e-15,
                     maxiter=500)
        return tl - mid

    return step_flux(bias/2, -bias/2) / -step_flux(-bias/2, bias/2)


sharp = [step_ratio(b, 0) for b in (10.0, 0.001)]
assert max(abs(s - 2 / 3) for s in sharp) < 1e-9
w_step, beta_step, width = 2 / 3, 1 / 2, 1.0
c_step = -w_step * (1 - w_step) * beta_step / width
smooth = [step_ratio(b, width) for b in (100.0, 1.0, 0.01)]
assert abs(np.log(smooth[2]) / (c_step * 0.01) - 1) < 1e-3
assert abs(smooth[0] - 2 / 3) < 0.02
print(f"sharp step: R at 10 K = {sharp[0]:.5f}, 0.001 K = {sharp[1]:.5f}")
print(f"step of width {width:.0f} K: c = {c_step:.5f} 1/K")
print(f"its R at 100, 1, 0.01 K = {smooth[0]:.5f}, {smooth[1]:.5f},"
      f" {smooth[2]:.5f}")

# --- Effects left out of the silicon-silica model (rough inputs)
r_int, r_solder, free_path = 5e-9, 25e-6 / 50.0, 1e-6
c_int = coefficient([device[0], (r_int, 0.0), device[1]])
soldered = [(r_solder, 0.0)] + device + [(r_solder, 0.0)]
c_solder = coefficient(soldered)
assert abs(np.log(ratio(soldered, 2.0)) / (2 * c_solder) - 1) < 1e-3
size_cut = 4 * free_path / (3 * L_si)
c_size = coefficient([(r_si * (1 + size_cut), n_si), device[1]])
c_exp = coefficient([(r_si, n_si - 0.1), device[1]])
h_rad = 4 * const.sigma * T_REF**3
side, k_air = 100e-6, 0.026
h_air = k_air / (side / 2)
area_ratio = 4 * (L_si + L_ox) / side
loss_rad, loss_air = (h * area_ratio / (2 * G) for h in (h_rad, h_air))
inner_rad = 3.4**2 * h_rad * L_si / k_si
print(f"interface {r_int:.0e} m^2 K/W: c changes {100*(c_int/c-1):.2f} %")
print(f"solder {r_solder:.0e} m^2 K/W per end: c = {c_solder:.3e} 1/K")
print(f"solder: c changes {100*(c_solder/c-1):.1f} %")
print(f"phonon path {free_path*1e6:.0f} um: Si resistance"
      f" +{100*size_cut:.2f} %, c {100*(c_size/c-1):+.3f} %")
print(f"Si exponent lower by 0.1: c changes {100*(c_exp/c-1):+.1f} %")
print(f"side loss/through heat, vacuum: {loss_rad:.1e}")
print(f"side loss/through heat, air: {loss_air:.1e}")
print(f"radiation/conduction inside Si: {inner_rad:.1e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Si: 100 um, k = 148 W/(m K), exponent -1.3
SiO2: 1 um, k = 1.4 W/(m K), exponent 0.3
mean temperature = 300 K
Si resistance = 6.7568e-07 m^2 K/W
SiO2 resistance = 7.1429e-07 m^2 K/W
Si resistance fraction w = 0.4861
beta Si = -4.3333e-03 1/K, SiO2 = 1.0000e-03 1/K
conductance G = 7.1944e+05 W/(m^2 K)
coefficient c = -1.3323e-03 1/K
bias K | forward, reverse W/cm^2 | R | R-1 | c*bias
5 | 358.53, 360.93 | 0.99336 | -0.00664 | -0.00666
10 | 714.70, 724.28 | 0.98676 | -0.01324 | -0.01332
20 | 1420.07, 1458.43 | 0.97370 | -0.02630 | -0.02665
40 | 2803.84, 2957.51 | 0.94804 | -0.05196 | -0.05329
80 | 5469.67, 6088.07 | 0.89843 | -0.10157 | -0.10658
junction temperature, 320/280 K = 300.23 K
bias for reverse/forward = 1.1: 71.3 K
linear-law estimate of that bias: 71.5 K
(R-1)/bias, baths 300 and 301 K = -1.3293e-03 1/K
uniform Si, one face +/-10 K: false ratio = 0.95758
uniform Si, 1 + beta*10 K = 0.95667
tuned layers: fractions 0.2, 0.3, 0.5; exponents -0.9, 1.6, 0
tuned, fixed mean: R-1 at 6 K = 1.147e-07, 12 K = 9.177e-07
tuned, fixed mean: growth on doubling = 8.000
tuned, fixed cold: growth on doubling = 3.994
two-level: E = 25 meV, rates 1:4, x = 0.9670
two-level: c = 1.7192e-03 1/K, R-1 at 1 K = 1.7207e-03
sharp step: R at 10 K = 0.66667, 0.001 K = 0.66667
step of width 1 K: c = -0.11111 1/K
its R at 100, 1, 0.01 K = 0.66987, 0.89906, 0.99889
interface 5e-09 m^2 K/W: c changes -0.01 %
solder 5e-07 m^2 K/W per end: c = -4.506e-04 1/K
solder: c changes -66.2 %
phonon path 1 um: Si resistance +1.33 %, c +0.032 %
Si exponent lower by 0.1: c changes +6.3 %
side loss/through heat, vacuum: 1.7e-05
side loss/through heat, air: 1.5e-03
radiation/conduction inside Si: 4.8e-05
ALL CHECKS PASSED
```
